# Entropy rate of a sampled two-state device: limits and scaling

## 1. Model and dimensionless groups

Premises: a trap has states 0 (empty) and 1 (filled), constant capture rate $1/\tau_c$ and emission rate $1/\tau_e$. Noiseless, instantaneous samples are taken every $T_s$. Define

$$\frac1\tau=\frac1{\tau_c}+\frac1{\tau_e},\quad \pi_1=1-\pi_0=\frac{\tau_e}{\tau_c+\tau_e},\quad x=\frac{T_s}{\tau},\quad \rho=e^{-x}.$$

Solving the rate equations over $T_s$ gives a Markov chain with flip probabilities

$$p_{01}=\pi_1(1-\rho),\qquad p_{10}=\pi_0(1-\rho).$$

With $h(p)=-p\log_2p-(1-p)\log_2(1-p)$, the stationary entropy rate in bits per sample is

$$H=\pi_0h(p_{01})+\pi_1h(p_{10}).$$

Three times enter, so $H$ depends on two ratios: $x$ and $\pi_1$.

## 2. Trap regimes

**Slow sampling, $x\gg1$, fixed $\pi_1$.** Successive samples have joint probability $\pi_i\pi_j(1+\rho u_iu_j)$, with $u_0=-\sqrt{\pi_1/\pi_0}$ and $u_1=\sqrt{\pi_0/\pi_1}$. $H$ is $h(\pi_1)$ minus their mutual information. The moments are $\langle u\rangle=0$, $\langle u^2\rangle=1$, $\langle u^3\rangle=(\pi_0-\pi_1)/\sqrt{\pi_0\pi_1}$. Expanding $(1+z)\ln(1+z)=z+z^2/2-z^3/6+\dots$ gives

$$H=h(\pi_1)-\frac{1}{\ln2}\left[\frac{\rho^2}{2}-\frac{(\pi_0-\pi_1)^2}{6\pi_0\pi_1}\rho^3+O(\rho^4)\right].$$

The $\rho^2$ loss is independent of $\pi_1$.

**Fast sampling, $x\ll1$, fixed $\pi_1$.** Insert $p_{01}\approx\pi_1x$, $p_{10}\approx\pi_0x$ and $h(p)\approx p\log_2(e/p)$:

$$H\approx2\pi_0\pi_1x\log_2\frac{e}{x\sqrt{\pi_0\pi_1}}.$$

For $\pi_1=1/2$ the next term is $-\dfrac{x^2}{8\ln2}\left[1+2\ln(2/x)\right]$. The entropy per unit time, $H/T_s$, grows logarithmically as $T_s\to0$.

**Rare filling, $\pi_1\ll1$, fixed $\rho$.**

$$H\approx\pi_1\left[(1-\rho)\log_2\frac{e}{\pi_1(1-\rho)}+h(\rho)\right].$$

Exchanging the labels gives $\pi_0\ll1$.

**Near-ideal corner.** Put $\pi_1=1/2+\delta$, with $\delta$ and $\rho$ small:

$$1-H\approx\frac{4\delta^2+\rho^2}{2\ln2}.$$

Bias and correlation contribute equally at $\rho=2|\delta|$, or $T_s=\tau\ln[1/(2|\delta|)]$.

For $\pi_1=1/2$:

| $x$ | $H$ | fast: $(x/2)\log_2(2e/x)$ | slow: $1-\rho^2/(2\ln2)$ |
|---|---|---|---|
| 0.0100 | 0.0452 | 0.0454 | 0.293 |
| 0.100 | 0.276 | 0.288 | 0.409 |
| 1.00 | 0.900 | 1.22 | 0.902 |
| 3.00 | 0.998 | 1.29 | 0.998 |

Taking $H=1/2$ as the crossover gives $x=$ 0.249.

## 3. Pulsed Ag/SiO₂ switch

Model premises: a pulse of width $t_p$ switches off to on at constant rate $1/\tau_s$; on persists during the pulse. During the rest $T_r$, on relaxes to off at rate $1/\tau_r$; off persists. The state is read at pulse end. Define

$$P=1-e^{-t_p/\tau_s},\qquad s=e^{-T_r/\tau_r}.$$

One rest followed by one pulse gives

$$p_{01}=P,\quad p_{10}=(1-s)(1-P),\quad \rho=s(1-P),\quad \pi_1=\frac{P}{1-\rho}.$$

These satisfy the flip formulas of section 1, so the same $H$ applies, now per pulse. The four times enter through $a=t_p/\tau_s$ and $r=T_r/\tau_r$.

Limits, the other group held fixed:

- $a\ll1$: $H\approx a\left[\log_2(e/a)+h(s)/(1-s)\right]$.
- $a\gg1$: $H\approx g\log_2(e/g)$, with $g=(1-s)e^{-a}$.
- $r\ll1$: $H\approx r(1-P)\left[\dfrac{h(P)}{P}+\log_2\dfrac{e}{r(1-P)}\right]$.
- $r\gg1$: $s\to0$ and $H\to h(P)$.

**Near one half.** Let $P=1/2+\varepsilon$. Since $h(1/2+y)\approx1-2y^2/\ln2$, to second order in $\varepsilon$ and $s$

$$1-H\approx\frac{\varepsilon^2+(\varepsilon+s/2)^2}{\ln2}.$$

- Memory alone: $s^2/(4\ln2)$. Drift alone: $2\varepsilon^2/\ln2$. They are equal at $s=2\sqrt2\,|\varepsilon|$.
- At fixed $s$ the minimum is $s^2/(8\ln2)$, at $\varepsilon=-s/4$. To this order it is reached by balancing the bits, $\pi_1=1/2$, which requires $t_p=\tau_s\ln(2-s)$.
- A tenfold smaller memory deficit costs an extra rest $(\tau_r/2)\ln10$.
- If $t_p/\tau_s=(1+\eta)\ln2$, then $\varepsilon=(1-2^{-\eta})/2\approx(\ln2/2)\,\eta$.

**Numbers.** Assume $\tau_s=$ 100 ns, $\tau_r=$ 200 ns and $\eta=$ 0.1; set $T_r=$ 600 ns.

| Quantity | Value |
|---|---|
| $t_p$ for $P=1/2$ | 69.3 ns |
| $t_p$ for balanced bits | 66.8 ns |
| $s$ | 0.0498 |
| $\varepsilon$ from drift | 0.0335 |
| $1-H$, full formula | 0.00655 |
| $1-H$, second order | 0.00653 |
| $T_r$ at memory–drift crossover | 471 ns |
| extra rest per tenfold | 230 ns |

The chosen rest exceeds the crossover, so the drift-alone term is the larger.

## 4. Scaling with XOR

Take $n$ independent sources, each with $\Pr(1)=1/2+\delta$. The mean of $(-1)^{\rm bit}$ is $-2\delta$ for each source, and independent means multiply:

$$\Pr(\mathrm{XOR}=1)=\frac12+(-1)^{n-1}2^{n-1}\delta^n.$$

Each added source multiplies the bias magnitude by $2|\delta|$. For the switch above $\delta=$ 0.0462; three such independent switches leave a bias of 3.94 × 10⁻⁴.

For unbiased chains of equal $\rho$, flips are independent of the state. Their XOR is therefore again a symmetric Markov chain, with correlation $\rho^n$ and leading deficit $\rho^{2n}/(2\ln2)$.